# Lieb's lower bound for the hydrogenic atom from the Sobolev inequality: a program that tests the result

```python
"""
Result under test (hartree atomic units, nuclear charge Z):
  E[psi] = 1/2 int |grad psi|^2 - Z int rho/r  >=  J[rho]  >=  -(2/3) Z^2,
  J[rho] = 1/2 S (int rho^3)^(1/3) - Z int rho/r,   S = 3 (pi/2)^(4/3),
with rho = |psi|^2 and int rho = 1.  The exact ground energy is -Z^2/2.
S is the sharp Sobolev constant: int |grad psi|^2 >= S (int rho^3)^(1/3).
R = 3/(2Z) is the radius of the density that minimises J.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from scipy.stats import norm, t as student

pi = np.pi
Z = 2.0
S = 3 * (pi / 2) ** (4 / 3)
R = 3 / (2 * Z)
bound = -2 * Z**2 / 3
hartree_eV = constants.physical_constants["Hartree energy in eV"][0]

# ---- Transport proof of the Sobolev inequality, on a sheared Gaussian ----
# f^6 is the density of x = L z with z standard normal, L lower triangular.
# g^6 = (4/pi^2)(1+|y|^2)^(-3); its conditional laws are Student laws with
# 3, 4 and 5 degrees of freedom, which gives the triangular map T explicitly.
L = np.array([[1.0, 0.0, 0.0], [0.5, 1.5, 0.0], [-0.3, 0.4, 0.8]])
L_inv = np.linalg.inv(L)
step = 0.4
s = step * np.arange(-55, 56)
u_line = np.sinh(s)
u, z, weight, slope = [], [], [], []
for axis, nu in enumerate((3, 4, 5)):
    shape = [1, 1, 1]
    shape[axis] = -1
    z_line = np.sign(u_line) * norm.isf(student.sf(np.abs(u_line), nu))
    pdf = student.pdf(u_line, nu)
    u.append(u_line.reshape(shape))
    z.append(z_line.reshape(shape))
    weight.append((pdf * np.cosh(s) * step).reshape(shape))
    slope.append((norm.pdf(z_line) / pdf).reshape(shape))
prob = weight[0] * weight[1] * weight[2]
T1 = u[0] / np.sqrt(3)
scale2 = np.sqrt(1 + T1**2)
T2 = scale2 * u[1] / 2
scale3 = np.sqrt(1 + T1**2 + T2**2)
T3 = scale3 * u[2] / np.sqrt(5)
d1 = slope[0] / np.sqrt(3) * L_inv[0, 0]
d2 = scale2 * slope[1] / 2 * L_inv[1, 1]
d3 = scale3 * slope[2] / np.sqrt(5) * L_inv[2, 2]
f6 = norm.pdf(z[0]) * norm.pdf(z[1]) * norm.pdf(z[2]) / np.linalg.det(L)
y2 = T1**2 + T2**2 + T3**2
g6 = 4 / pi**2 * (1 + y2) ** -3
assert np.allclose(g6 * d1 * d2 * d3 / f6, 1, rtol=1e-7, atol=0)

grad_log_f = [-sum(L_inv[j, i] * z[j] for j in range(3)) / 6 for i in range(3)]
f_m2 = f6 ** (-1 / 3)
chain_g4 = np.sum(prob * g6 ** (-1 / 3))
chain_div = np.sum(prob * f_m2 * (d1 + d2 + d3)) / 3
dot = grad_log_f[0] * T1 + grad_log_f[1] * T2 + grad_log_f[2] * T3
chain_parts = -4 / 3 * np.sum(prob * f_m2 * dot)
grad_f_sq = np.sum(prob * f_m2**2 * sum(v**2 for v in grad_log_f))
second_moment = np.sum(prob * y2)
chain_cs = 4 / 3 * np.sqrt(grad_f_sq * second_moment)
S_transport = 9 / 16 * chain_g4**2 / second_moment
assert abs(chain_div - chain_parts) < 1e-5 * chain_div
assert chain_g4 < chain_div and chain_parts < chain_cs
assert abs(second_moment - 3) < 1e-5
assert abs(S_transport - S) < 1e-5
assert grad_f_sq > S

# ---- Sobolev quotient minimised in the family (1+r^p)^(-q) ----
log_r = np.linspace(-40, 40, 4001)
dlog = log_r[1] - log_r[0]


def radial_quotient(params):
    p, q = params
    rp = np.exp(p * log_r)
    f = (1 + rp) ** -q
    r_df = -q * p * rp * (1 + rp) ** (-q - 1)
    kinetic = 4 * pi * dlog * np.sum(r_df**2 * np.exp(log_r))
    sixth = 4 * pi * dlog * np.sum(f**6 * np.exp(3 * log_r))
    return kinetic / sixth ** (1 / 3)


family = minimize(radial_quotient, [1.5, 1.0], method="Nelder-Mead",
                  options=dict(xatol=1e-7, fatol=1e-12, maxiter=2000))
assert abs(family.fun - S) < 1e-6
assert np.allclose(family.x, [2, 0.5], atol=1e-3)

# ---- A complex function without rotational symmetry ----
line = np.linspace(-5, 5, 81)
cell = (line[1] - line[0]) ** 3
X, Y, W = np.meshgrid(line, line, line, indexing="ij", sparse=True)
ga = np.exp(-((X - 0.7) ** 2 + Y**2 + W**2))
gb = 0.5j * np.exp(-2 * ((X + 0.7) ** 2 + Y**2 + W**2))
grad_sq = (np.abs(-2 * (X - 0.7) * ga - 4 * (X + 0.7) * gb) ** 2
           + (Y**2 + W**2) * np.abs(2 * ga + 4 * gb) ** 2)
quot_complex = (cell * grad_sq.sum()
                / (cell * np.sum(np.abs(ga + gb) ** 6)) ** (1 / 3))
assert quot_complex > S

# ---- Norm of the truncated Coulomb potential ----
norm_int = quad(lambda r: 4 * pi * np.sqrt(r) * (1 - r / R) ** 1.5, 0, R)[0]
potential_norm = norm_int ** (2 / 3)
assert abs(potential_norm - (pi / 2) ** (4 / 3) * R) < 1e-7

# ---- Direct minimisation of J over piecewise constant shell densities ----
n_shell = 120
edges = 2 * R * np.linspace(0, 1, n_shell + 1) ** 1.5
volume = 4 * pi / 3 * np.diff(edges**3)
inv_r = 2 * pi * np.diff(edges**2) / volume


def shell_energy(b):
    total = b @ b
    mass = b**2 / total
    cubic = np.sum(mass**3 / volume**2)
    value = 0.5 * S * cubic ** (1 / 3) - Z * mass @ inv_r
    dm = 0.5 * S * cubic ** (-2 / 3) * mass**2 / volume**2 - Z * inv_r
    return value, 2 * b / total * (dm - dm @ mass)


shell = minimize(shell_energy, np.sqrt(volume / volume.sum()), jac=True,
                 method="L-BFGS-B",
                 options=dict(maxiter=8000, maxfun=10000, ftol=1e-15,
                              gtol=1e-9))
shell_mass = shell.x**2 / (shell.x @ shell.x)
outside = shell_mass[edges[:-1] > 1.1 * R].sum()
# Shell densities are admissible, so their minimum cannot be below the bound;
# the tolerance above it allows for the finite number of shells.
assert bound - 1e-9 < shell.fun < bound + 2e-3 * abs(bound)
assert outside < 1e-3

# ---- The minimising density in closed form ----
c_star = 4 / (pi**2 * R**2.5)


def rho_star(r):
    return c_star * (1 / r - 1 / R) ** 0.5


def integrate_star(func, end=pi / 2):
    def integrand(a):
        r = R * np.sin(a) ** 2
        return func(r) * 4 * pi * r**2 * 2 * R * np.sin(a) * np.cos(a)
    return quad(integrand, 1e-9, end - (1e-9 if end == pi / 2 else 0),
                limit=400, epsabs=1e-11, epsrel=1e-10)[0]


star_norm = integrate_star(rho_star)
star_sob = 0.5 * S * integrate_star(lambda r: rho_star(r) ** 3) ** (1 / 3)
star_att = -Z * integrate_star(lambda r: rho_star(r) / r)
assert abs(star_norm - 1) < 1e-6
assert abs(star_sob - 2 * Z**2 / 3) < 1e-6
assert abs(star_att + 4 * Z**2 / 3) < 1e-6

# ---- Kinetic energy of sqrt(rho_star) inside radius a = R(1-delta) ----


def half_grad_sq(r):
    h = 1e-20
    return 0.5 * (np.sqrt(rho_star(r + 1j * h)).imag / h) ** 2


deltas = [1e-2, 1e-3, 1e-4]
truncated = []
for delta in deltas:
    a = R * (1 - delta)
    value = integrate_star(half_grad_sq, np.arcsin(np.sqrt(1 - delta)))
    formula = (1 / a - 1 / R) ** -0.5 / (pi * R**2.5)
    assert abs(value / formula - 1) < 1e-6
    truncated.append(value)

# ---- Exact ground state: diagonalisation and its density ----
n_grid, box = 6000, 12.0
h = box / (n_grid + 1)
r_grid = h * np.arange(1, n_grid + 1)
exact = eigh_tridiagonal(1 / h**2 - Z / r_grid,
                         np.full(n_grid - 1, -0.5 / h**2),
                         select="i", select_range=(0, 0))[0][0]
assert abs(exact + Z**2 / 2) < 1e-4
assert abs(bound / exact - 4 / 3) < 1e-4


def rho_1s(r):
    return Z**3 / pi * np.exp(-2 * Z * r)


def radial_int(func):
    return quad(lambda r: 4 * pi * r**2 * func(r), 0, 25 / Z,
                epsabs=1e-12, limit=200)[0]


kin_1s = radial_int(lambda r: 0.5 * Z**2 * rho_1s(r))
sob_1s = 0.5 * S * radial_int(lambda r: rho_1s(r) ** 3) ** (1 / 3)
att_1s = -Z * quad(lambda r: 4 * pi * r * rho_1s(r), 0, 25 / Z)[0]
assert abs(kin_1s + att_1s - exact) < 1e-4
assert abs(sob_1s - 2 ** (-7 / 3) * pi ** (2 / 3) * Z**2) < 1e-7
assert sob_1s < kin_1s and bound < sob_1s + att_1s < exact

# ---- Output ----
print(f"Nuclear charge Z (model parameter): {Z:.0f}")
print(f"Sobolev constant S, closed form: {S:.6f}")
print(f"S from transport quadrature: {S_transport:.6f}")
print("Transport chain for the sheared Gaussian (dimensionless):")
print(f"  integral of g^4: {chain_g4:.5f}")
print(f"  (1/3) integral of f^4 div T: {chain_div:.5f}")
print(f"  after integration by parts: {chain_parts:.5f}")
print(f"  Cauchy-Schwarz upper bound: {chain_cs:.5f}")
print(f"Sobolev quotient, sheared Gaussian: {grad_f_sq:.5f}")
print(f"Sobolev quotient, complex non-radial: {quot_complex:.5f}")
print(f"Minimum quotient in (1+r^p)^(-q): {family.fun:.6f}")
print(f"  at p = {family.x[0]:.4f}, q = {family.x[1]:.4f}")
print(f"Radius R of minimising density: {R:.4f} bohr")
print(f"L^(3/2) norm of (1/r-1/R)_+: {potential_norm:.6f} bohr")
print(f"Prefactor of rho*: {c_star:.6f} bohr^(-5/2)")
print(f"Integral of rho*: {star_norm:.6f}")
print(f"Sobolev term for rho*: {star_sob:.6f} hartree")
print(f"Attraction for rho*: {star_att:.6f} hartree")
print(f"J[rho*]: {star_sob + star_att:.6f} hartree")
print(f"Number of shells in direct minimisation: {n_shell}")
print(f"Minimum of J over shell densities: {shell.fun:.5f} hartree")
print(f"Shell mass starting beyond 1.1 R: {outside:.1e}")
for delta, value in zip(deltas, truncated):
    print(f"Kinetic energy of sqrt(rho*) to R(1-{delta:.0e}): "
          f"{value:.4f} hartree")
print(f"True kinetic energy, ground state: {kin_1s:.6f} hartree")
print(f"Sobolev term, ground density: {sob_1s:.6f} hartree")
print(f"Attraction, ground state: {att_1s:.6f} hartree")
print(f"J at ground density: {sob_1s + att_1s:.6f} hartree")
print(f"Lower bound -(2/3)Z^2: {bound:.6f} hartree")
print(f"Lower bound: {bound * hartree_eV:.3f} eV")
print(f"Exact energy -Z^2/2: {-Z**2 / 2:.6f} hartree")
print(f"Exact energy: {-Z**2 / 2 * hartree_eV:.3f} eV")
print(f"Ground energy by diagonalisation: {exact:.5f} hartree")
print(f"Bound / diagonalised energy: {bound / exact:.5f}")
print("checks complete")
```

Running it gives:

```
Nuclear charge Z (model parameter): 2
Sobolev constant S, closed form: 5.477904
S from transport quadrature: 5.477904
Transport chain for the sheared Gaussian (dimensionless):
  integral of g^4: 5.40514
  (1/3) integral of f^4 div T: 5.90150
  after integration by parts: 5.90150
  Cauchy-Schwarz upper bound: 7.59737
Sobolev quotient, sheared Gaussian: 10.82250
Sobolev quotient, complex non-radial: 9.54497
Minimum quotient in (1+r^p)^(-q): 5.477904
  at p = 2.0000, q = 0.5000
Radius R of minimising density: 0.7500 bohr
L^(3/2) norm of (1/r-1/R)_+: 1.369476 bohr
Prefactor of rho*: 0.831969 bohr^(-5/2)
Integral of rho*: 1.000000
Sobolev term for rho*: 2.666667 hartree
Attraction for rho*: -5.333333 hartree
J[rho*]: -2.666667 hartree
Number of shells in direct minimisation: 120
Minimum of J over shell densities: -2.66605 hartree
Shell mass starting beyond 1.1 R: 1.4e-13
Kinetic energy of sqrt(rho*) to R(1-1e-02): 5.6305 hartree
Kinetic energy of sqrt(rho*) to R(1-1e-03): 17.8859 hartree
Kinetic energy of sqrt(rho*) to R(1-1e-04): 56.5856 hartree
True kinetic energy, ground state: 2.000000 hartree
Sobolev term, ground density: 1.702511 hartree
Attraction, ground state: -4.000000 hartree
J at ground density: -2.297489 hartree
Lower bound -(2/3)Z^2: -2.666667 hartree
Lower bound: -72.564 eV
Exact energy -Z^2/2: -2.000000 hartree
Exact energy: -54.423 eV
Ground energy by diagonalisation: -1.99999 hartree
Bound / diagonalised energy: 1.33334
checks complete
```
